# Bohr's helium with two opposite electrons: energy and stability: test program

```python
"""
Bohr's two-electron model: electrons opposite each other on one circle.
Result under test (Hartree atomic units, fixed nucleus of charge Z):
  radius a = 1/(Z-1/4), angular frequency omega = (Z-1/4)^2,
  energy E = -(Z-1/4)^2, and exponential instability exp(lam*omega*t) with
  lam^2 = (kappa - 2 + sqrt(9 kappa^2 - 8 kappa))/2, kappa = Z/(Z-1/4).
R = (r1+r2)/2 is the midpoint of the electrons, s = (r1-r2)/2 half their
separation. The factor g scales the repulsion: 1 is physical, 0 is a control.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar
from pyscf import gto, scf, fci

# Raw potential energy and its exact derivatives
coords = sp.symbols("x1 y1 z1 x2 y2 z2", real=True)
Zs, gs = sp.symbols("Z g", real=True)
x1, y1, z1, x2, y2, z2 = coords
potential = (-Zs / sp.sqrt(x1**2 + y1**2 + z1**2)
             - Zs / sp.sqrt(x2**2 + y2**2 + z2**2)
             + gs / sp.sqrt((x1-x2)**2 + (y1-y2)**2 + (z1-z2)**2))
gradient = [sp.diff(potential, c) for c in coords]
args = (*coords, Zs, gs)
V = sp.lambdify(args, potential, "numpy")
grad = sp.lambdify(args, gradient, "numpy", cse=True)
hess = sp.lambdify(args, sp.hessian(potential, coords), "numpy", cse=True)


def opposite(a):
    return np.array([a, 0.0, 0.0, -a, 0.0, 0.0])


def stability_matrix(Z, g=1.0):
    """First-order motion of both electrons in rotating axes, time 1/omega."""
    a = 1.0
    pos = opposite(a)
    omega2 = grad(*pos, Z, g)[0] / a
    H = np.array(hess(*pos, Z, g), dtype=float) / omega2
    W = np.kron(np.eye(2), np.array([[0., -1., 0.], [1., 0., 0.], [0., 0., 0.]]))
    return np.block([[np.zeros((6, 6)), np.eye(6)], [-H - W @ W, -2 * W]])


def growth_formula(Z):
    k = Z / (Z - 0.25)
    return np.sqrt((k - 2 + np.sqrt(9 * k**2 - 8 * k)) / 2)


# Energy and radius: minimum of the raw energy at one unit of L per electron
for Z in (1.0, 2.0, 3.0):
    res = minimize_scalar(lambda a: 1 / a**2 + V(*opposite(a), Z, 1.0),
                          bounds=(0.05, 5.0), method="bounded",
                          options={"xatol": 1e-10})
    assert abs(res.fun + (Z - 0.25)**2) < 1e-10
    assert abs(res.x - 1 / (Z - 0.25)) < 1e-6
    if Z == 2.0:
        E_min = res.fun

# All twelve exponents, compared through the characteristic polynomial
for Z in (1.0, 2.0, 5.0):
    k = Z / (Z - 0.25)
    expected = np.array([1.0])
    for factor in ([1, 0, 0], [1, 0, 1], [1, 0, 1], [1, 0, k],
                   [1, 0, 2 - k, 0, (1 + 2*k) * (1 - k)]):
        expected = np.polymul(expected, factor)
    M = stability_matrix(Z)
    assert np.allclose(np.poly(M), expected, atol=1e-6)
    assert abs(np.linalg.eigvals(M).real.max() - growth_formula(Z)) < 1e-7

# Control without repulsion; double zero roots carry square-root rounding
control = np.linalg.eigvals(stability_matrix(2.0, 0.0)).real.max()
assert control < 1e-5

# Large nuclear charge: growth per revolution is weak but nonzero, while the
# growth rate in time, lambda*omega, rises as Z^(3/2)
Zbig = 1000.0
lam_big = np.linalg.eigvals(stability_matrix(Zbig)).real.max()
assert abs(lam_big / np.sqrt(3 / (4 * Zbig)) - 1) < 0.01

# Helium orbit
Z = 2.0
a = 1 / (Z - 0.25)
omega = (Z - 0.25)**2
period = 2 * np.pi / omega
kappa = Z / (Z - 0.25)
kinetic = (omega * a)**2
attraction = -2 * Z / a
repulsion = 1 / (2 * a)
energy = kinetic + attraction + repulsion
assert abs(grad(*opposite(a), Z, 1.0)[0] - omega**2 * a) < 1e-10
assert abs(energy - E_min) < 1e-10
lam2 = np.sort(np.roots([1, 2 - kappa, (1 + 2*kappa) * (1 - kappa)]).real)
lam = np.sqrt(lam2[1])
ratio = (lam2[1] - 1 - 2 * kappa) / (2 * lam)
growth_factor = np.exp(2 * np.pi * lam)


def newton(t, state):
    force = -np.array(grad(*state[:6], Z, 1.0))
    return np.concatenate([state[6:], force])


def follow(dpos, dvel, times):
    vel = np.array([0, omega * a, 0, 0, -omega * a, 0])
    start = np.concatenate([opposite(a) + dpos, vel + dvel])
    sol = solve_ivp(newton, (0, times[-1]), start, method="DOP853",
                    t_eval=times, rtol=1e-12, atol=1e-14)
    assert sol.success
    return sol.y


# Nonlinear motion from a small offset along the growing direction
offset = 1e-6
direction = np.array([1.0, ratio, 0.0]) / np.hypot(1.0, ratio)
dR = offset * a * direction
dRdot = lam * omega * dR + omega * np.array([-dR[1], dR[0], 0.0])
path = follow(np.tile(dR, 2), np.tile(dRdot, 2), period * np.arange(3))
size = np.linalg.norm((path[:3] + path[3:6]) / 2, axis=0) / a
assert abs(size[1] / size[0] / growth_factor - 1) < 1e-4
assert abs(size[2] / size[0] / growth_factor**2 - 1) < 1e-3

# Symmetric radial disturbance: bounded Kepler motion
eps = 1e-3
path = follow(opposite(eps * a), np.zeros(6), np.linspace(0, 3 * period, 301))
radial = np.abs(np.linalg.norm(path[:3], axis=0) / a - 1).max()
assert radial < 4 * eps

# Quantum comparison: full CI in two finite basis sets
fci_energy = {}
for basis in ("cc-pvtz", "cc-pvqz"):
    mol = gto.M(atom="He 0 0 0", basis=basis, verbose=0)
    mf = scf.RHF(mol).run()
    fci_energy[basis] = float(fci.FCI(mf).kernel()[0])
basis_change = fci_energy["cc-pvtz"] - fci_energy["cc-pvqz"]
gap = fci_energy["cc-pvqz"] - energy
assert basis_change > 0 and gap > 10 * basis_change

hartree_eV = physical_constants["Hartree energy in eV"][0]
time_as = physical_constants["atomic unit of time"][0] * 1e18
print(f"Nuclear charge Z: {Z:.0f}")
print(f"Radius a: {a:.6f} bohr")
print(f"Angular frequency omega: {omega:.4f} a.u.")
print(f"Period: {period:.4f} a.u. of time")
print(f"Kinetic energy: {kinetic:.4f} hartree")
print(f"Nuclear attraction: {attraction:.4f} hartree")
print(f"Electron repulsion: {repulsion:.4f} hartree")
print(f"Total energy: {energy:.4f} hartree = {energy*hartree_eV:.3f} eV")
print(f"Energy from numerical minimization: {E_min:.8f} hartree")
print(f"kappa: {kappa:.6f}")
print(f"Positive root lambda^2: {lam2[1]:.6f}")
print(f"Negative root lambda^2: {lam2[0]:.6f}")
print(f"Growth exponent lambda (units of omega): {lam:.6f}")
print(f"Stable in-plane frequency (units of omega): {np.sqrt(-lam2[0]):.6f}")
print(f"Growing direction y/x: {ratio:.4f}")
print(f"Growth rate lambda*omega: {lam*omega:.4f} a.u.")
print(f"e-folding time: {1/(lam*omega):.4f} a.u. of time"
      f" = {time_as/(lam*omega):.2f} as")
print(f"Growth factor per revolution: {growth_factor:.2f}")
for n, value in enumerate(size):
    print(f"Integrated |R|/a after {n} revolutions: {value:.4e}")
print(f"Symmetric test, initial radial change / a: {eps:.1e}")
print(f"Symmetric test, largest change / a in 3 revolutions: {radial:.3e}")
print(f"Largest growth exponent without repulsion: {control:.1e}")
for charge in (1.0, 2.0, 3.0, 10.0, 100.0):
    value = np.linalg.eigvals(stability_matrix(charge)).real.max()
    print(f"Z = {charge:.0f}: lambda = {value:.4f},"
          f" large-Z form = {np.sqrt(3/(4*charge)):.4f}")
for basis, value in fci_energy.items():
    print(f"Helium full CI, {basis}: {value:.5f} hartree")
print(f"Full CI (cc-pvqz) minus Bohr model: {gap:.4f} hartree")
print("OK")
```

It prints:

```
Nuclear charge Z: 2
Radius a: 0.571429 bohr
Angular frequency omega: 3.0625 a.u.
Period: 2.0517 a.u. of time
Kinetic energy: 3.0625 hartree
Nuclear attraction: -7.0000 hartree
Electron repulsion: 0.8750 hartree
Total energy: -3.0625 hartree = -83.335 eV
Energy from numerical minimization: -3.06250000 hartree
kappa: 1.142857
Positive root lambda^2: 0.379551
Negative root lambda^2: -1.236693
Growth exponent lambda (units of omega): 0.616077
Stable in-plane frequency (units of omega): 1.112067
Growing direction y/x: -2.3586
Growth rate lambda*omega: 1.8867 a.u.
e-folding time: 0.5300 a.u. of time = 12.82 as
Growth factor per revolution: 47.99
Integrated |R|/a after 0 revolutions: 1.0000e-06
Integrated |R|/a after 1 revolutions: 4.7987e-05
Integrated |R|/a after 2 revolutions: 2.3027e-03
Symmetric test, initial radial change / a: 1.0e-03
Symmetric test, largest change / a in 3 revolutions: 3.004e-03
Largest growth exponent without repulsion: 9.4e-43
Z = 1: lambda = 0.9063, large-Z form = 0.8660
Z = 2: lambda = 0.6161, large-Z form = 0.6124
Z = 3: lambda = 0.4996, large-Z form = 0.5000
Z = 10: lambda = 0.2731, large-Z form = 0.2739
Z = 100: lambda = 0.0866, large-Z form = 0.0866
Helium full CI, cc-pvtz: -2.90023 hartree
Helium full CI, cc-pvqz: -2.90241 hartree
Full CI (cc-pvqz) minus Bohr model: 0.1601 hartree
OK
```
